Gap opening in the half-filled Falicov-Kimball model on the Bethe lattice

PROBLEM

Spinless electrons c hop on a Bethe lattice, a tree without loops in which every site has Z neighbours. On each site there may also sit one immobile electron f. The Hamiltonian is

H = −(t/√Z) Σ_⟨ij⟩ (c_i† c_j + c_j† c_i) + U Σ_i (n_ci − ½)(n_fi − ½),  U > 0,

where n_ci = c_i† c_i, and n_fi is 0 or 1 and does not change in time. The sum over ⟨ij⟩ counts each bond once. The factor 1/√Z keeps the bandwidth finite when Z → ∞, which is the limit to be taken. Energies ω are measured from the chemical potential. Let D be half the full width of the c band at U = 0.

The system is half filled and homogeneous: on average each site holds half a c electron and half an f electron, with no charge-density wave. This is the situation at sufficiently high temperature, or when order is excluded by hand.

(a) Estimate by scaling the value of U at which a gap opens in the c spectrum.

(b) Derive a cubic equation for the local Green function G(ω) of the c electrons, averaged over the f electrons.

(c) Find from it the value of U at which the gap opens, and the gap at U = 3t. Compare with the estimate.

FIRST ESTIMATE BY SCALING

For a given arrangement of the f electrons, a c electron has the energy +U/2 on a site with an f electron and −U/2 on a site without one. Hopping broadens these two levels into bands. The gap closes when the bands touch, so the critical U must be a number times D. The estimate has to supply that number.

Take U much larger than D. An electron near the energy +U/2 then moves mainly among sites of that same energy, which are half of its neighbours. The strength of hopping away from a site is measured by the sum of the squared amplitudes over its neighbours. With all neighbours this sum is Z · t²/Z = t², and with half of them it is t²/2. If the bandwidth scales as the square root of this sum, each of the two bands has the half-width D/√2. The lower edge of the upper band is at U/2 − D/√2, the upper edge of the lower band is at −U/2 + D/√2, and the gap is

E_est = U − √2 D.

It vanishes at U = √2 D ≈ 1.41 D. The estimate uses a large-U picture at a U comparable with D, so the number is uncertain. Its likely error has a direction: the neglected hops connect levels of different energy, and such levels repel each other. This should widen the gap and lower the critical U.

EXACT SOLUTION

**From the lattice to one site**

Consider the exchange c_i → (−1)^i c_i†, n_fi → 1 − n_fi, where (−1)^i has opposite signs on neighbouring sites. The hopping term is unchanged, because the sign from (−1)^i cancels the sign from reordering the two operators. In the interaction both brackets change sign, so their product is unchanged. With both chemical potentials at zero, the average occupations are therefore ½. In the homogeneous phase this holds on every site.

Because the n_fi are conserved, they can be held fixed while the c electrons are treated, and averaged over afterwards. For fixed n_fi the c electrons are independent particles with site energies

ε_i = U(n_fi − ½) = ±U/2,

each sign having probability ½. The remaining term −(U/2)(n_fi − ½) contains no c operator. It affects the probabilities of the f configurations but not the motion of c.

Let h be the one-particle Hamiltonian of c, and G_ji the elements of (ω − h)⁻¹. The hopping element of h is −t/√Z, so that of ω − h is +t/√Z. Row i of the equation (ω − h)(ω − h)⁻¹ = 1 reads

(ω − ε_i) G_ii + (t/√Z) Σ_j G_ji = 1,

with j running over the neighbours of i. If site i is removed, the tree falls into separate branches, one for each j. Let g_j be the local Green function of site j in its own branch. The rows belonging to that branch contain site i only through the bond between i and j, which acts as a source −(t/√Z) G_ii at site j. Hence

G_ji = −(t/√Z) g_j G_ii.

Inserting this in the row for site i gives

G_ii = 1 / [ω − ε_i − (t²/Z) Σ_j g_j].

The same relation holds for g_j, with Z − 1 neighbours in place of Z. The difference disappears when Z → ∞.

The sum over j has Z terms and the prefactor 1/Z, so it is an average over neighbours. It tends to a fixed value if the f occupations on different sites are sufficiently independent. They are not fully independent, since the c electrons mediate an interaction between them. For two neighbours, the lowest contribution needs a hop across the bond and a hop back, so it is proportional to t²/Z. Two sites joined by one such bond show the size of the effect. At U = 2t and temperature 0.5t, the thermal average of (2n_f1 − 1)(2n_f2 − 1), obtained by diagonalizing the 2×2 matrix of c for each f configuration, is −0.0017 for Z = 100 and −0.00043 for Z = 400. In the homogeneous phase such correlations vanish as Z → ∞, and

(t²/Z) Σ_j g_j → t²G.

**The cubic equation**

Define

x = ω − t²G,  a = U²/4.

The average over the two values of ε_i is

G = ½ [1/(x − U/2) + 1/(x + U/2)] = x/(x² − a).

The numerators x + U/2 and x − U/2 add up to 2x, which cancels the factor ½. Multiplying by the denominator gives G(x² − a) = x. With x² = ω² − 2ωt²G + t⁴G² this becomes

t⁴G³ − 2ωt²G² + (ω² − a)G = ω − t²G,

and, with all terms on one side,

t⁴G³ − 2ωt²G² + (ω² + t² − U²/4)G − ω = 0.

This answers (b). Temperature does not appear, so the c spectrum is independent of temperature as long as the phase stays homogeneous.

At U = 0 the averaged equation reduces to G = 1/x, that is

t²G² − ωG + 1 = 0,  G = [ω ± √(ω² − 4t²)]/(2t²).

G is complex for |ω| < 2t. The band extends from −2t to 2t, and therefore D = 2t.

**Which root is physical**

A cubic has three roots, and G is one of them. For Im ω > 0, the local Green function is a sum of terms 1/(ω − E) with positive weights, so Im G < 0. It follows that Im x = Im ω − t² Im G > 0.

This condition selects one root. Inserting G = x/(x² − a) in ω = x + t²G gives

ω = x + t²x/(x² − a).

A real x gives a real ω. As ω moves about in the upper half-plane, no root x can therefore cross the real axis, and the number of roots with Im x > 0 stays constant. It can be counted at large ω, where the roots are x ≈ ω and x ≈ ±U/2 + t²/(2ω). The first has a positive imaginary part and the other two have negative ones, because Im(1/ω) < 0. So there is one root with Im x > 0.

For real ω, taken as the limit Im ω → 0 from above, there are two cases. If the physical x is complex, the spectral function is

A(ω) = −Im G/π = Im x/(πt²) > 0.

If it is real, then A = 0. A small positive Im ω changes a real root by Im x = Im ω/(dω/dx), so a real root with a nonzero slope is physical when dω/dx > 0 and unphysical when dω/dx < 0.

**The centre of the spectrum**

At ω = 0 the cubic factorizes:

G [t⁴G² + t² − U²/4] = 0.

For U < 2t the bracket gives imaginary roots, and the one with Im G < 0 is physical:

G(0) = −i √(t² − U²/4)/t²,  A(0) = √(t² − U²/4)/(πt²).

In units of 1/t, A(0) is 0.318 at U = 0, 0.276 at U = t and 0.099 at U = 1.9t. It reaches zero at U = 2t. For U > 2t all three roots are real, and A(0) = 0.

On the metallic side the f electrons act as frozen disorder. The self-energy is

Σ = ω − t²G − 1/G = x − (x² − a)/x = a/x.

At ω = 0, x = −t²G = i√(t² − a), and so Σ(0) = −i(U²/4)/√(t² − U²/4). Electrons at the chemical potential have a finite scattering rate for every 0 < U < 2t, and within this model it diverges as U → 2t.

**The band edges**

A zero of A at a single energy is not yet a gap. The edges of the spectrum lie where a real root changes from physical to unphysical, which is where dω/dx = 0. Differentiation gives

dω/dx = 1 + t²[(x² − a) − 2x²]/(x² − a)² = 1 − t²(x² + a)/(x² − a)².

With v = x² − a, the condition dω/dx = 0 becomes v² = t²(v + 2a), or

v² − t²v − 2at² = 0,  v = ½[t² ± t√(t² + 8a)].

Since 8a = 2U², it is convenient to define

s = √(1 + 2U²/t²).

Then v = t²(1 ± s)/2 and a = t²(s² − 1)/8. From x² = a + v the two solutions are

x₊² = t²[(s² − 1) + 4(s + 1)]/8 = t²(s + 1)(s + 3)/8,

x₋² = t²[(s² − 1) − 4(s − 1)]/8 = t²(s − 1)(s − 3)/8.

The first is positive for every U. For U > 0, the second is positive only if s > 3, that is 1 + 2U²/t² > 9, or U > 2t.

The corresponding energies follow from ω = x(1 + t²/v). For x₊ the bracket is 1 + 2/(1 + s) = (s + 3)/(s + 1). For x₋ it is 1 + 2/(1 − s) = (s − 3)/(s − 1). Hence

ω₊ = t (s + 3)^(3/2) / √(8(s + 1)),

ω₋ = t (s − 3)^(3/2) / √(8(s − 1)).

Now follow ω as a function of real x, first for U > 2t. Between x = −U/2 and x = U/2 it starts at +∞, falls to −ω₋ at x = −x₋, rises to ω₋ at x = x₋, and falls to −∞. For x > U/2 it falls from +∞ to ω₊ at x = x₊ and then rises again. The part with x < −U/2 is the mirror image. The rising pieces cover |ω| < ω₋ and |ω| > ω₊. There the physical root is real and A = 0. For ω₋ < |ω| < ω₊ every real root has a negative slope, so the physical root is complex and A > 0. This interval is not empty, since ω₊² − ω₋² = 2t²s³/(s² − 1) > 0. The gap is therefore

E_g = 2ω₋ = t (s − 3)^(3/2) / √(2(s − 1)),  U > 2t.

For 0 < U < 2t there is no x₋, and ω falls all the way from x = −U/2 to x = U/2. No physical real root exists for |ω| < ω₊, and the spectrum has no gap. At U = 2t, s = 3 and x₋ = 0, so between x = −U/2 and x = U/2 the slope vanishes only at x = 0 and is negative elsewhere. A is therefore zero at ω = 0 but positive on both sides of it. The gap opens at

U_c = 2t = D.

This is half of the full bandwidth 4t.

**Numbers at U = 3t**

Here s = √(1 + 18) = 4.3589, and

ω₋ = t · 1.3589^(3/2)/√(8 · 3.3589) = 1.584t/5.184 = 0.306t.

The gap is E_g = 0.611t, and the outer edges are at ±3.049t.

At ω = 0.2t, inside the gap, the cubic has three real roots:

tG = −0.800: x = 1.000t, dω/dx = −1.08
tG = −0.181: x = 0.381t, dω/dx = 0.46
tG = 1.381: x = −1.181t, dω/dx = −3.98

The second has a positive slope and is the physical one. At ω = t, inside the upper band, the coefficient of G is 1 + 1 − 9/4 = −0.25 in units of t², and the equation for y = tG is

y³ − 2y² − 0.25y − 1 = 0.

Its roots are 2.298 and −0.149 ± 0.643i. The one with the negative imaginary part is physical, and A = 0.643/(πt) = 0.205/t.

COMPARISON

With D = 2t the scaling estimate reads E_est = U − 2√2 t, and it puts the opening of the gap at 2.83t. The exact value is 2t, so the estimate is too high by 41% of the exact value. The gaps compare as follows:

U = 2.5t: estimate −0.33t (no gap), exact 0.24t
U = 3t: estimate 0.17t, exact 0.61t
U = 4t: estimate 1.17t, exact 1.48t

The exact formula shows where the estimate becomes good. For large s,

(s − 3)^(3/2)/√(s − 1) = s(1 − 3/s)^(3/2)(1 − 1/s)^(−1/2) = s − 4 + 3/(2s) + …

With s = √2 U/t + √2 t/(4U) + … and 3/(2s) = 3√2 t/(4U) + …, the terms in 1/U add up to √2 t/U. Multiplying by 2t/√8 = t/√2 gives

E_g = U − 2√2 t + t²/U + …

The first two terms are the scaling estimate, including its numerical factor. The third can be understood as level repulsion. A site at +U/2 has on average Z/2 neighbours at −U/2. In second order each raises its level by (t²/Z)/U, together t²/(2U). The levels at −U/2 are lowered by the same amount, so the separation grows by t²/U. This is the effect left out of the estimate, with the expected sign.

Near the transition the estimate also has the wrong form, since it predicts a gap that grows linearly. Put U/t = 2 + u with small u > 0. Then s² = 9 + 8u + 2u², so s − 3 ≈ 4u/3, while √(2(s − 1)) ≈ 2. Therefore

E_g ≈ (t/2)(4u/3)^(3/2) = [4/(3√3)] t (U/t − 2)^(3/2).

At U = 2.01t this gives 7.70 × 10⁻⁴ t, against 7.68 × 10⁻⁴ t from the full formula. The gap starts with zero slope, which a straight line extrapolated from large U cannot reproduce.

At U = 2t itself, the cubic for small ω is dominated by t⁴G³ = ω, because with G of order ω^(1/3) the other terms are of higher order in ω. For ω > 0 the cube root with Im G < 0 has the phase −2π/3, whose sine is −√3/2. The spectrum is symmetric in ω, and so

A(ω) ≈ [√3/(2π)] |ω|^(1/3)/t^(4/3).

The two bands thus touch at one energy, with a spectral function that rises steeply on both sides.

The value U_c = D depends on the homogeneous phase. Suppose instead that the f electrons occupy every second site, so that the site energies alternate between U/2 and −U/2. The alternating term anticommutes with the hopping term, because each hop changes its sign. The square of h is then the square of the hopping part plus U²/4, and a hopping energy ε gives the levels ±√(ε² + U²/4). The gap is U for any U > 0. This value belongs to the perfect pattern. When the order is only partial, as at finite temperature, the sites with the wrong f occupation put states inside this gap, which shrinks and can close before the order is lost. An ordered phase at low temperature can thus be gapped well below U = 2t, and the cubic equation no longer applies to it.

Numerical values quoted here were computed with a short program.
